# Excitation energy and ghost interaction in the Hubbard dimer ensemble: a program that tests the result

```python
"""Two-state singlet ensemble DFT of the two-electron Hubbard dimer.

Result under test: E1 - E0 = (Kohn-Sham gap) + d E_Hxc(w, nu)/dw at fixed nu,
and the separation of the ghost interaction from other mean-field errors.
T_HOP : hopping, the energy unit      U  : on-site repulsion
dv    : potential of site 2 minus that of site 1
nu    : (n1 - n2)/2                   w  : weight of the first excited singlet
F     : exact ensemble functional, max over dv of [E_w(dv) + dv*nu]
Ts    : non-interacting functional;   E_Hxc = F - Ts
Basis : doubly occupied site 1, doubly occupied site 2, covalent singlet.
"""
import numpy as np
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.spatial.transform import Rotation

T_HOP = 1.0
NU_DIAGONAL = np.array([1.0, -1.0, 0.0])
DOUBLE_OCC = np.array([1.0, 1.0, 0.0])


def singlet_hamiltonian(U, dv):
    c = -np.sqrt(2.0) * T_HOP
    return np.array([[U - dv, 0.0, c], [0.0, U + dv, c], [c, c, 0.0]])


def solve(U, dv):
    energies, vectors = np.linalg.eigh(singlet_hamiltonian(U, dv))
    return energies, vectors, NU_DIAGONAL @ vectors**2


def ensemble(U, dv, w):
    e, _, nus = solve(U, dv)
    return (1 - w) * e[0] + w * e[1], (1 - w) * nus[0] + w * nus[1]


def F_exact(U, nu, w):
    dv = brentq(lambda p: ensemble(U, p, w)[1] - nu, -300, 300, xtol=1e-12)
    return ensemble(U, dv, w)[0] + dv * nu


def root(nu, w):
    return np.sqrt((1 - w)**2 - nu**2)


def Ts(nu, w):
    return -2 * T_HOP * root(nu, w)


def ks_potential(nu, w):
    return 2 * T_HOP * nu / root(nu, w)


def ks_gap(nu, w):
    return 2 * T_HOP * (1 - w) / root(nu, w)


def hx_exact(U, nu, w):
    x = nu / (1 - w)
    return U / 2 * (1 + w + (1 - 3 * w) * x**2)


def hx_slope(U, nu, w):
    return U / 2 * (1 - nu**2 * (1 + 3 * w) / (1 - w)**3)


def hx_mean_field(U, nu, w):
    return U / 2 * (1 + nu**2)


def weight_derivative(f, w, h=1e-4):
    """Central difference, or a second-order one-sided one at w = 0."""
    if w < h:
        return (-3 * f(w) + 4 * f(w + h) - f(w + 2 * h)) / (2 * h)
    return (f(w + h) - f(w - h)) / (2 * h)


def fock_space_energies(U, dv):
    """Two-electron, Sz = 0 energies from explicit fermion operators."""
    Z, I2 = np.diag([1.0, -1.0]), np.eye(2)
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    a = []
    for mode in range(4):  # 1up, 1down, 2up, 2down
        op = np.eye(1)
        for k in range(4):
            op = np.kron(op, Z if k < mode else lower if k == mode else I2)
        a.append(op)
    n = [op.T @ op for op in a]
    H = U * (n[0] @ n[1] + n[2] @ n[3])
    H = H + dv / 2 * (n[2] + n[3] - n[0] - n[1])
    for s in (0, 1):
        hop = a[s].T @ a[2 + s]
        H = H - T_HOP * (hop + hop.T)
    up, down = np.diag(n[0] + n[2]), np.diag(n[1] + n[3])
    keep = np.where((np.abs(up - 1) < 1e-9) & (np.abs(down - 1) < 1e-9))[0]
    return np.linalg.eigvalsh(H[np.ix_(keep, keep)])


def constrained_search(U, nu, w):
    """Minimum of kinetic plus repulsion energy over orthonormal pairs."""
    H0 = singlet_hamiltonian(U, 0.0)
    weights = np.array([1 - w, w])

    def pair(r):
        return Rotation.from_rotvec(r).as_matrix()[:, :2]

    def energy(r):
        p = pair(r)
        return float(np.sum(weights * np.sum(p * (H0 @ p), axis=0)))

    def mismatch(r):
        return float(weights @ (NU_DIAGONAL @ pair(r)**2) - nu)

    rng = np.random.default_rng(4)
    best = np.inf
    for _ in range(20):
        res = minimize(energy, rng.uniform(-2, 2, 3), method="SLSQP",
                       constraints={"type": "eq", "fun": mismatch},
                       options={"ftol": 1e-12, "maxiter": 300})
        if abs(mismatch(res.x)) < 1e-7:
            best = min(best, energy(res.x))
    return best


def ks_pieces(U, nu, w):
    """Interaction pieces computed explicitly from Kohn-Sham wavefunctions."""
    _, vec, nus = solve(0.0, ks_potential(nu, w))
    n0 = np.array([1 + nus[0], 1 - nus[0]])
    n1 = np.array([1 + nus[1], 1 - nus[1]])
    nw = (1 - w) * n0 + w * n1
    e00, e11, e01 = [U / 4 * p @ q for p, q in ((n0, n0), (n1, n1), (n0, n1))]
    repulsion = U * DOUBLE_OCC @ vec**2
    linear = (1 - w) * e00 + w * e11
    exact = (1 - w) * repulsion[0] + w * repulsion[1]
    return {"mf": U / 4 * nw @ nw, "ghost": 2 * w * (1 - w) * e01,
            "deficit": linear - (1 - w)**2 * e00 - w**2 * e11,
            "open": exact - linear, "linear": linear, "exact": exact,
            "nus": nus}


def minimized(hx, U, dv, w):
    limit = (1 - w) * (1 - 1e-9)
    res = minimize_scalar(lambda v: Ts(v, w) + hx(U, v, w) - dv * v,
                          bounds=(-limit, limit), method="bounded",
                          options={"xatol": 1e-10})
    return res.fun, res.x


# Spectrum, spin ordering and the range of ensemble densities
for U_test, dv_test in ((3.0, 2.0), (1.0, 4.0), (6.0, 0.5)):
    e_test = solve(U_test, dv_test)[0]
    assert np.allclose(np.sort(np.append(e_test, 0.0)),
                       fock_space_energies(U_test, dv_test), atol=1e-10)
    assert e_test[0] < 0 < e_test[1]
    for w_test in (0.0, 0.25, 0.5):
        nus_test = np.array([ensemble(U_test, p, w_test)[1]
                             for p in np.linspace(-30, 30, 241)])
        assert np.all(np.diff(nus_test) > 0)
        assert np.max(np.abs(nus_test)) < 1 - w_test

# Legendre functional against a direct search over pairs of states
for nu_test, w_test in ((0.3, 0.25), (0.5, 0.1)):
    search = constrained_search(3.0, nu_test, w_test)
    assert abs(search - F_exact(3.0, nu_test, w_test)) < 1e-5
    search = constrained_search(0.0, nu_test, w_test)
    assert abs(search - Ts(nu_test, w_test)) < 1e-5
    # The remainder after division by a small U is itself of order U.
    small = 1e-3
    first = (F_exact(small, nu_test, w_test) - Ts(nu_test, w_test)) / small
    assert abs(first - hx_exact(1.0, nu_test, w_test)) < 1e-3

# Worked example: excitation energy at several weights
U, dv = 3.0, 2.0
E, _, true_nus = solve(U, dv)
omega = E[1] - E[0]
print(f"Hopping t = {T_HOP:.1f} (energy unit)")
print(f"Repulsion U = {U:.1f} t, potential difference dv = {dv:.1f} t")
print(f"Singlet energies E0, E1, E2 = {E[0]:.5f}, {E[1]:.5f}, {E[2]:.5f} t")
print(f"Exact excitation energy E1-E0 = {omega:.5f} t")
print(f"Interacting-state nu: ground {true_nus[0]:.5f}, "
      f"excited {true_nus[1]:.5f} (electrons)")
print("Exact decomposition (energies in t, nu in electrons):")
for w in (0.0, 0.1, 0.25, 0.4):
    nu = ensemble(U, dv, w)[1]
    gap = ks_gap(nu, w)
    e_ks = solve(0.0, ks_potential(nu, w))[0]
    assert abs(e_ks[1] - e_ks[0] - gap) < 1e-10
    assert abs(ensemble(0.0, ks_potential(nu, w), w)[1] - nu) < 1e-10
    d_hxc = weight_derivative(lambda q: F_exact(U, nu, q) - Ts(nu, q), w)
    assert abs(gap + d_hxc - omega) < 1e-6
    d_hx = weight_derivative(lambda q: ks_pieces(U, nu, q)["exact"], w)
    assert abs(d_hx - hx_slope(U, nu, w)) < 1e-6
    step = 1e-4
    d_nu = (F_exact(U, nu + step, w) - Ts(nu + step, w)
            - F_exact(U, nu - step, w) + Ts(nu - step, w)) / (2 * step)
    assert abs(dv - d_nu - ks_potential(nu, w)) < 1e-5
    print(f"  w={w:.2f}: nu={nu:.5f}, KS gap={gap:.5f}, "
          f"dE_Hx/dw={d_hx:.5f}, dE_c/dw={d_hxc - d_hx:.5f}, "
          f"sum={gap + d_hxc:.5f}")

# Ghost interaction separated from the other errors
w = 0.25
nu = ensemble(U, dv, w)[1]
x = nu / (1 - w)
p = ks_pieces(U, nu, w)
assert abs(p["mf"] - hx_mean_field(U, nu, w)) < 1e-10
assert abs(p["exact"] - hx_exact(U, nu, w)) < 1e-10
assert abs(p["ghost"] - w * (1 - w) * U) < 1e-10
assert abs(p["deficit"] - w * (1 - w) * U * (1 + x**2 / 2)) < 1e-10
assert abs(p["open"] - w * U * (0.5 - x**2)) < 1e-10
error = p["mf"] - p["exact"]
assert abs(error - (p["ghost"] - p["deficit"] - p["open"])) < 1e-10
F_value = F_exact(U, nu, w)
print(f"At w = {w:.2f} and the exact ensemble density:")
print(f"  KS-state nu: ground {p['nus'][0]:.5f}, "
      f"excited {abs(p['nus'][1]):.5f} (electrons)")
print(f"  KS potential difference = {ks_potential(nu, w):.5f} t")
print(f"  F = {F_value:.5f} t, Ts = {Ts(nu, w):.5f} t")
print(f"  E_Hxc = {F_value - Ts(nu, w):.5f} t")
print(f"  Exact E_Hx = {p['exact']:.5f} t")
print(f"  Correlation energy = {F_value - Ts(nu, w) - p['exact']:.5f} t")
print(f"  Mean-field E_Hx of ensemble density = {p['mf']:.5f} t")
print(f"  Ghost interaction G = {p['ghost']:.5f} t")
print(f"  Missing self-term weight D = {p['deficit']:.5f} t")
print(f"  Missing open-shell term X = {p['open']:.5f} t")
print(f"  Total mean-field error G-D-X = {error:.5f} t")

slope_mf = weight_derivative(lambda q: ks_pieces(U, nu, q)["mf"], w)
slope_ghost = weight_derivative(lambda q: ks_pieces(U, nu, q)["ghost"], w)
slope_linear = weight_derivative(lambda q: ks_pieces(U, nu, q)["linear"], w)
assert abs(slope_mf) < 1e-6
assert abs(slope_ghost - (1 - 2 * w) * U) < 1e-6
assert abs(slope_linear - U / 2 * nu**2 / (1 - w)**2) < 1e-6
nu_ground = ensemble(U, dv, 0.0)[1]
ghost_at_zero = weight_derivative(
    lambda q: ks_pieces(U, nu_ground, q)["ghost"], 0.0)
assert abs(ghost_at_zero - U) < 1e-6
gap = ks_gap(nu, w)
print(f"  Ghost slope dG/dw = {slope_ghost:.5f} t "
      f"(at w=0: {ghost_at_zero:.5f} t)")
print("Excitation estimates at that density, without correlation:")
print(f"  mean field (bare KS gap) = {gap + abs(slope_mf):.5f} t")
print(f"  ghost deleted alone = {gap - slope_ghost:.5f} t")
print(f"  ghost deleted, linear weights = {gap + slope_linear:.5f} t")
print(f"  exact Hartree-exchange = {gap + hx_slope(U, nu, w):.5f} t")

# Self-consistent approximations: their ensemble energies and slopes
print("Self-consistent results without correlation:")
for name, hx in (("mean field", hx_mean_field), ("ghost-free Hx", hx_exact)):
    energies = [minimized(hx, U, dv, q)[0] for q in (0.0, 0.125, 0.25)]
    bend = energies[1] - (energies[0] + energies[2]) / 2
    print(f"  {name}: E(w=0) = {energies[0]:.5f} t, "
          f"E(w=0.25) = {energies[2]:.5f} t")
    print(f"    midpoint minus chord = {bend:.6f} t")
    if hx is hx_mean_field:
        assert bend < -1e-7
    for q in (0.0, 0.25):
        nu_sc = minimized(hx, U, dv, q)[1]
        predicted = ks_gap(nu_sc, q)
        if hx is hx_exact:
            predicted += hx_slope(U, nu_sc, q)
        slope = weight_derivative(lambda s: minimized(hx, U, dv, s)[0], q)
        assert abs(slope - predicted) < 1e-5
        print(f"    w={q:.2f}: nu={nu_sc:.5f} electrons, excitation="
              f"{slope:.5f} t, error={slope - omega:.5f} t")
print(f"Exact ensemble energy: E(w=0) = {E[0]:.5f} t, "
      f"E(w=0.25) = {ensemble(U, dv, 0.25)[0]:.5f} t")

# Symmetric dimer: a linear ensemble energy may still have a wrong slope
e_sym = solve(U, 0.0)[0]
omega_sym = e_sym[1] - e_sym[0]
assert abs(omega_sym - (U + np.sqrt(U**2 + 16 * T_HOP**2)) / 2) < 1e-10
sym = [minimized(hx_mean_field, U, 0.0, q)[0] for q in (0.0, 0.125, 0.25)]
assert abs(sym[1] - (sym[0] + sym[2]) / 2) < 1e-10
slope_sym = (sym[2] - sym[0]) / 0.25
assert abs(slope_sym - 2 * T_HOP) < 1e-8
print(f"Symmetric dimer (dv=0): exact excitation = {omega_sym:.5f} t, "
      f"mean field = {slope_sym:.5f} t")
print("finished without a failed check")
```

Printed output:

```
Hopping t = 1.0 (energy unit)
Repulsion U = 3.0 t, potential difference dv = 2.0 t
Singlet energies E0, E1, E2 = -1.22168, 1.81763, 5.40405 t
Exact excitation energy E1-E0 = 3.03931 t
Interacting-state nu: ground 0.24267, excited 0.66701 (electrons)
Exact decomposition (energies in t, nu in electrons):
  w=0.00: nu=0.24267, KS gap=2.06162, dE_Hx/dw=1.41167, dE_c/dw=-0.43398, sum=3.03931
  w=0.10: nu=0.28510, KS gap=2.10859, dE_Hx/dw=1.28258, dE_c/dw=-0.35186, sum=3.03931
  w=0.25: nu=0.34875, KS gap=2.25910, dE_Hx/dw=0.74321, dE_c/dw=0.03700, sum=3.03931
  w=0.40: nu=0.41240, KS gap=2.75354, dE_Hx/dw=-1.09838, dE_c/dw=1.38415, sum=3.03931
At w = 0.25 and the exact ensemble density:
  KS-state nu: ground 0.46500, excited 0.00000 (electrons)
  KS potential difference = 1.05048 t
  F = 0.23565 t, Ts = -1.32797 t
  E_Hxc = 1.56362 t
  Exact E_Hx = 1.95608 t
  Correlation energy = -0.39247 t
  Mean-field E_Hx of ensemble density = 1.68244 t
  Ghost interaction G = 0.56250 t
  Missing self-term weight D = 0.62331 t
  Missing open-shell term X = 0.21283 t
  Total mean-field error G-D-X = -0.27364 t
  Ghost slope dG/dw = 1.50000 t (at w=0: 3.00000 t)
Excitation estimates at that density, without correlation:
  mean field (bare KS gap) = 2.25910 t
  ghost deleted alone = 0.75910 t
  ghost deleted, linear weights = 2.58343 t
  exact Hartree-exchange = 3.00230 t
Self-consistent results without correlation:
  mean field: E(w=0) = -0.89351 t, E(w=0.25) = -0.34371 t
    midpoint minus chord = -0.002038 t
    w=0.00: nu=0.38693 electrons, excitation=2.16894 t, error=-0.87037 t
    w=0.25: nu=0.33448 electrons, excitation=2.23453 t, error=-0.80478 t
  ghost-free Hx: E(w=0) = -0.89351 t, E(w=0.25) = -0.09078 t
    midpoint minus chord = 0.019116 t
    w=0.00: nu=0.38693 electrons, excitation=3.44437 t, error=0.40506 t
    w=0.25: nu=0.43436 electrons, excitation=2.77937 t, error=-0.25994 t
Exact ensemble energy: E(w=0) = -1.22168 t, E(w=0.25) = -0.46185 t
Symmetric dimer (dv=0): exact excitation = 4.00000 t, mean field = 2.00000 t
finished without a failed check
```
